\section*{Resistance of a linear ion-drift memristor as a function of charge}

\section*{The problem}

A thin film of thickness $D$ and area $A$ lies between two flat electrodes. The part $0<w'<w$, where $w'$ is the distance from the left electrode, contains mobile positive donors at uniform density $N$ and has resistivity $\rho_{\rm on}$. The rest contains no donors and has the larger resistivity $\rho_{\rm off}$. The boundary between the parts, called the front, is at $w$. A current through the film moves the donors, hence the front, hence the resistance.

The model rests on these assumptions.
\begin{itemize}
\item The front is sharp and flat, and each part is electrically uniform.
\item Donors drift with velocity $\mu E$, where $E$ is the local field and the mobility $\mu$ is constant. Diffusion and heating are left out.
\item The left electrode supplies and accepts donors freely, so that $N$ stays fixed while $w$ changes.
\item The current $i$ is carried by electrons; the contribution of the moving donors is neglected, which part (c) checks.
\end{itemize}

The current is counted positive when it enters at the left, doped side. The net charge passed since $t=0$ is $q(t)=\int_0^t i\,dt'$, so charge flowing back is subtracted. The initial front position is $w_0=x_0D$ with $0<x_0<1$, unless stated otherwise. SI units are used.

For numbers, take the round model parameters $D=10$ nm, $A=1\ \mu{\rm m}^2$, $\rho_{\rm on}=0.1\ \Omega\,$m, $\rho_{\rm off}=2\ \Omega\,$m, $\mu=10^{-14}\ {\rm m^2/(V\,s)}$ and $x_0=0.2$. They do not describe a particular material, and they serve to illustrate the equations: parts (b) and (e) show that diffusion and high fields would matter in a real film with these values.

\section*{(a) Resistance and field for a given front position}

\textit{Find the resistance of the film and the electric field in each part when the front is at $w$ and the current is $i$.}

\medskip
\textbf{Solution.} The same current crosses both parts, so their resistances add:
\begin{equation}
R(w)=\frac{\rho_{\rm on}w}{A}+\frac{\rho_{\rm off}(D-w)}{A}.
\end{equation}
Define the resistances of a fully doped and a fully undoped film, and their difference:
\begin{equation}
R_{\rm on}=\frac{\rho_{\rm on}D}{A},\qquad R_{\rm off}=\frac{\rho_{\rm off}D}{A},\qquad \Delta R=R_{\rm off}-R_{\rm on}>0 .
\end{equation}
With $x=w/D$ the sum becomes
\begin{equation}
R=R_{\rm on}x+R_{\rm off}(1-x)=R_{\rm off}-\Delta R\,x .
\label{Rx}
\end{equation}
The resistance falls as the doped part grows.

The voltage across the doped part is $R_{\rm on}x\,i$, and its length is $xD$. The field there is
\begin{equation}
E_{\rm on}=\frac{R_{\rm on}x\,i}{xD}=\frac{R_{\rm on}i}{D}.
\label{Eon}
\end{equation}
The front position has cancelled: at given current, a longer doped part carries more voltage over a proportionally greater length. In the same way $E_{\rm off}=R_{\rm off}i/D$, which is larger by the factor $\rho_{\rm off}/\rho_{\rm on}$.

For the chosen parameters, $R_{\rm on}=0.1\times10^{-8}/10^{-12}\ \Omega=1$ k$\Omega$ and $R_{\rm off}=20$ k$\Omega$, so $\Delta R=19$ k$\Omega$. The initial resistance is $R_0=R_{\rm off}-\Delta R\,x_0=20-19\times0.2=16.2$ k$\Omega$.

\section*{(b) Motion of the front}

\textit{The two fields differ. Decide which of them sets the speed of the front, and find $dw/dt$.}

\medskip
\textbf{Solution.} Count the donors. The doped part holds $NAw$ of them. For $i>0$ the field points to the right, and donors enter from the left electrode at the rate $NA\mu E_{\rm on}$, the density times the area times the drift velocity just inside the film. None leave at the right, because the undoped part is empty. Hence
\begin{equation}
\frac{d}{dt}(NAw)=NA\mu E_{\rm on}.
\end{equation}
Since $N$ and $A$ are constant, they cancel, and equation (\ref{Eon}) gives
\begin{equation}
\frac{dw}{dt}=\mu E_{\rm on}=\frac{\mu R_{\rm on}}{D}\,i .
\label{drift}
\end{equation}
For $i<0$ the donors return to the electrode and the same equation makes $w$ shrink. For $i=0$ the front rests, so the model keeps its resistance without power.

Real donors also diffuse. By the Einstein relation their diffusion coefficient is $\mu$ times the thermal energy per unit charge, which is 0.013 V for doubly charged donors at 300 K. This gives $1.3\times10^{-16}\ {\rm m^2/s}$, and in a time $t=0.2$ s a spread of $\sqrt{2\times1.3\times10^{-16}\times0.2}\ {\rm m}\approx7$ nm, most of the film. With the chosen mobility a real film would thus lose its state in a fraction of a second. A smaller constant $\mu$ would not cure this, since it slows drift and diffusion alike.

The field of the undoped part does not enter, given a sharp front. That condition is a real restriction. During forward motion a donor that strayed ahead of the front would feel the larger field $E_{\rm off}$ and run further ahead. The sharp front is therefore put into the model, not derived from it, and the charge law of part (c) rests on it.

\section*{(c) Resistance and transferred charge}

\textit{Solve for the front position between the electrodes. Express the resistance through $q$, state the range of validity, and interpret the charge scale that appears.}

\medskip
\textbf{Solution.} Divide equation (\ref{drift}) by $D$ to obtain the rate of change of $x$:
\begin{equation}
\frac{dx}{dt}=\frac{\mu R_{\rm on}}{D^2}\,i=\frac{i}{Q_D},
\qquad Q_D=\frac{D^2}{\mu R_{\rm on}} .
\end{equation}
The coefficient is constant, so integration from $0$ to $t$ involves the current through its time integral alone:
\begin{equation}
x(t)=x_0+\frac{1}{Q_D}\int_0^t i\,dt'=x_0+\frac{q}{Q_D}.
\label{xq}
\end{equation}
Insert this in equation (\ref{Rx}):
\begin{equation}
R=R_{\rm off}-\Delta R\,x_0-\Delta R\,\frac{q}{Q_D},
\end{equation}
and, since the first two terms are $R_0$,
\begin{equation}
\boxed{\,R(q)=R_0-\frac{\Delta R}{Q_D}\,q
=R_0-\frac{\mu R_{\rm on}(R_{\rm off}-R_{\rm on})}{D^2}\,q\,}
\label{law}
\end{equation}
The front is between the electrodes when $0<x<1$, which by equation (\ref{xq}) means
\begin{equation}
-x_0Q_D<q<(1-x_0)Q_D .
\label{window}
\end{equation}
This must have held at every moment since $t=0$, not just at the moment considered; part (f) shows why. At the two ends the law gives $R_{\rm off}$ and $R_{\rm on}$, as it should.

Two features of the derivation produce the straight line: the resistance is linear in $x$, and the front speed is proportional to the current with a coefficient independent of $x$. If the speed were instead a nonlinear function $g(i)$, then $w-w_0=\int g(i)\,dt$ would in general depend on how the charge was delivered, and $R$ would no longer be a function of $q$.

\textit{The charge scale.} If $q$ grows by $Q_D$, $x$ grows by one. Thus $Q_D$ is the electronic charge that passes while the front crosses the whole film. Here
\begin{equation}
Q_D=\frac{(10^{-8})^2}{10^{-14}\times10^{3}}\ {\rm C}=10^{-5}\ {\rm C}=10\ \mu{\rm C}.
\end{equation}
The slope is $-19\ {\rm k}\Omega/(10\ \mu{\rm C})=-1.9$ k$\Omega/\mu$C, and the allowed charges run from $-2$ to $8\ \mu$C.

This is far more charge than the donors themselves carry. If each donor has charge $ze$, the donors filling the film carry $zeNAD$, and
\begin{equation}
\frac{zeNAD}{Q_D}=zeNAD\,\frac{\mu R_{\rm on}}{D^2}
=zeN\mu\,\frac{R_{\rm on}A}{D}=zeN\mu\,\rho_{\rm on}.
\end{equation}
The right side is the donor conductivity $zeN\mu$ divided by the electronic conductivity $1/\rho_{\rm on}$ of the doped part. For an assumed density $N=10^{26}\ {\rm m^{-3}}$ and $z=2$ it is $3.2\times10^{-8}$: the donors carry 0.32 pC while the electrons carry 10 $\mu$C. Neglecting the donor current is thus justified here, and the same small ratio explains why so much charge is needed.

\textit{The role of thickness.} The factor $1/D^2$ in equation (\ref{law}) suggests a steeper line for a thinner film. That is true at fixed $R_{\rm on}$ and $R_{\rm off}$. At fixed resistivities, however,
\begin{equation}
\frac{dR}{dq}=-\frac{\mu}{D^2}\,\frac{\rho_{\rm on}D}{A}\,\frac{(\rho_{\rm off}-\rho_{\rm on})D}{A}
=-\frac{\mu\rho_{\rm on}(\rho_{\rm off}-\rho_{\rm on})}{A^2},
\end{equation}
and the thickness drops out. A thinner film then has the same slope, but a smaller total resistance and a smaller crossing charge.

\section*{(d) A given voltage instead of a given current}

\textit{A voltage $v(t)$ is applied and $q$ is not known beforehand. Find $R$ from the flux $\varphi(t)=\int_0^t v\,dt'$, and the fluxes at which the front meets an electrode.}

\medskip
\textbf{Solution.} Ohm's law at each instant reads $v=R\,i$. Multiplied by $dt$, it becomes $d\varphi=R\,dq$. Equation (\ref{law}) gives $dR=-(\Delta R/Q_D)\,dq$, or $dq=-(Q_D/\Delta R)\,dR$. Therefore
\begin{equation}
d\varphi=-\frac{Q_D}{\Delta R}\,R\,dR .
\end{equation}
Integrate from the initial state, where $\varphi=0$ and $R=R_0$:
\begin{equation}
\varphi=\frac{Q_D}{2\Delta R}\left(R_0^2-R^2\right).
\label{phiR}
\end{equation}
Solve for $R$ and take the positive root, because a resistance between $R_{\rm on}$ and $R_{\rm off}$ is positive:
\begin{equation}
R(\varphi)=\sqrt{R_0^2-\frac{2\Delta R}{Q_D}\,\varphi}\, .
\label{Rphi}
\end{equation}
The resistance is linear in charge but not in flux. As $R$ falls, a given voltage drives more current, and the front speeds up.

Setting $R=R_{\rm on}$ and $R=R_{\rm off}$ in equation (\ref{phiR}) gives the two limits:
\begin{equation}
\varphi_{\rm on}=\frac{Q_D(R_0^2-R_{\rm on}^2)}{2\Delta R},\qquad
\varphi_{\rm off}=-\frac{Q_D(R_{\rm off}^2-R_0^2)}{2\Delta R}.
\end{equation}
For the example,
\begin{equation}
\varphi_{\rm on}=\frac{10^{-5}\,(16.2^2-1^2)\times10^{6}}{2\times19\times10^{3}}\ {\rm V\,s}=0.0688\ {\rm V\,s},
\end{equation}
and $\varphi_{\rm off}=-0.0362$ V\,s. A crossing of the whole film, from $R_{\rm off}$ to $R_{\rm on}$, needs
\begin{equation}
\varphi_{\rm full}=\frac{Q_D(R_{\rm off}^2-R_{\rm on}^2)}{2(R_{\rm off}-R_{\rm on})}
=Q_D\,\frac{R_{\rm off}+R_{\rm on}}{2}=0.105\ {\rm V\,s}.
\end{equation}
This is the crossing charge times the mean of the two end resistances. A steady 1 V takes 0.105 s.

A numerical test compared two drives with the same final flux, 0.04 V\,s: a steady voltage, and one that changed sign during the run. The front motion was integrated directly, and the charge was found by integrating the current. Both drives passed 2.995 $\mu$C and ended at 10.51 k$\Omega$. Equation (\ref{law}) gives $16.2-1.9\times2.995=10.51$ k$\Omega$.

\section*{(e) A sinusoidal voltage}

\textit{Let $v=V_0\sin\omega t$ with $V_0=1$ V and $\omega=2\pi f$. Find the lowest frequency for which the front stays off the electrodes. Follow a cycle at 5 Hz, and explain the shape of the current--voltage curve and its change at high frequency.}

\medskip
\textbf{Solution.} The flux is
\begin{equation}
\varphi(t)=V_0\int_0^t\sin\omega t'\,dt'=\frac{V_0}{\omega}(1-\cos\omega t).
\end{equation}
It is never negative, so the off limit is not approached. Its largest value, reached after half a period, is $2V_0/\omega=V_0/(\pi f)$. The front stays inside if this is below $\varphi_{\rm on}$:
\begin{equation}
f>\frac{V_0}{\pi\varphi_{\rm on}}=\frac{1}{\pi\times0.0688}\ {\rm Hz}=4.63\ {\rm Hz}.
\end{equation}

At 5 Hz the half-cycle flux is 0.0637 V\,s, just inside the limit. The charge is then 6.142 $\mu$C, the front is at $x=0.2+6.142/10=0.814$, and $R=16.2-1.9\times6.142=4.53$ k$\Omega$. In the second half-cycle $\varphi$ returns to zero. By equation (\ref{Rphi}) $R$ returns to 16.2 k$\Omega$, and by equation (\ref{law}) the net charge is zero.

The starting phase matters. If the negative half-cycle comes first, $\varphi$ runs to $-0.0637$ V\,s, beyond $\varphi_{\rm off}=-0.0362$ V\,s, and the front meets the left electrode at the same 5 Hz.

\textit{The loop.} Since $i=v/R$ and $R$ is finite and nonzero, the current vanishes whenever the voltage does, and the curve passes through the origin. Elsewhere it has two branches, which join at $v=\pm V_0$. The voltage is the same at $t$ and at $T/2-t$, where $T=1/f$, but for $t<T/4$ the flux is larger at the later time and the resistance smaller. At 0.5 V the current is 31.9 $\mu$A while the voltage rises and 82.5 $\mu$A while it falls. In the negative half-cycle, $\varphi(T-t)=\varphi(t)$ and $v(T-t)=-v(t)$, so $i(T-t)=-i(t)$. The result is a loop pinched at the origin and symmetric under reversal of both axes.

\textit{High frequency.} For small $\varphi$, expand the root in equation (\ref{Rphi}) to first order:
\begin{equation}
R\approx R_0\left(1-\frac{\Delta R\,\varphi}{Q_DR_0^2}\right)
=R_0-\frac{\Delta R}{Q_DR_0}\,\varphi .
\end{equation}
The largest flux is $V_0/(\pi f)$, so at fixed $V_0$ the change of resistance falls as $1/f$, and the loop closes towards the line $i=v/R_0$. At 50 Hz the half-cycle resistance is 15.4 k$\Omega$, a drop of about 0.8 k$\Omega$; at 5 Hz the drop was 11.7 k$\Omega$. The ratio exceeds ten because at 5 Hz the first-order expansion no longer holds: the fall of $R$ has itself increased the current.

\textit{The fields.} During the 5 Hz cycle the field reaches $9.65\times10^{6}$ V/m in the doped part and $1.93\times10^{8}$ V/m in the undoped part. When the front comes close to the right electrode, as in the full crossing at 1 V in part (d) and in part (f), the field in what is left of the undoped part exceeds $10^{9}$ V/m, where oxide films generally break down. Those cases show how the equations behave, not what a real film would survive.

Even the lower fields of the 5 Hz cycle limit the trust one may place in a constant mobility. Suppose a donor moves by thermally activated hops of length $a$. The field lowers the barrier by $zeEa/2$ for a forward hop and raises it equally for a backward one, so the drift velocity is proportional to $\sinh(zeEa/2k_BT)$, with $k_B$ Boltzmann's constant and $T$ here the temperature. It is proportional to $E$ when the argument is small compared with one. For $z=2$, $a=0.3$ nm and 300 K the argument is 0.11 at the largest doped-side field of the 5 Hz cycle, but 2.2 at the largest undoped-side field. The condition may therefore fail next to the front, where a donor may feel part of the larger field. If it fails, the speed is nonlinear in the current, and by part (c) the charge law is lost.

\section*{(f) When the front meets an electrode}

\textit{Repeat the cycle at 4 Hz, starting again from $x_0=0.2$. Assume that a front at $x=1$ stays there while $i>0$ and leaves when the current reverses. What becomes of the charge law?}

\medskip
\textbf{Solution.} The half-cycle flux is now $\varphi_h=V_0/(\pi f)=0.0796$ V\,s, more than $\varphi_{\rm on}$. The front arrives at $x=1$ when $q=(1-x_0)Q_D=8\ \mu$C. From then until the voltage reverses, the film is a fixed resistor $R_{\rm on}$, and the remaining flux drives the charge
\begin{equation}
q_{\rm idle}=\frac{\varphi_h-\varphi_{\rm on}}{R_{\rm on}}
=\frac{0.07958-0.0688}{10^3}\ {\rm C}=10.78\ \mu{\rm C}.
\end{equation}
This charge moves no front. At reversal the total is $q_r=8+10.78=18.78\ \mu$C.

After reversal the front is free again and $dx/dt=i/Q_D$ holds with the new starting values $x=1$, $q=q_r$. Hence
\begin{equation}
R=R_{\rm on}-\frac{\Delta R}{Q_D}\,(q-q_r),\qquad q<q_r .
\label{shifted}
\end{equation}
The slope is unchanged, but the line has been displaced along the charge axis by $q_{\rm idle}$. The flux since reversal is $-\varphi_h$ at the end of the cycle. Equation (\ref{Rphi}), with $R_{\rm on}$ as the starting value, gives
\begin{equation}
R_{\rm end}=\sqrt{R_{\rm on}^2+\frac{2\Delta R}{Q_D}\,\varphi_h}=17.4\ {\rm k}\Omega .
\label{Rend}
\end{equation}
This is below $R_{\rm off}$, so the other electrode was not reached. The film does not return to 16.2 k$\Omega$, and the net charge is $10.14\ \mu$C, not zero. The original line (\ref{law}) would assign to this charge the resistance $16.2-1.9\times10.14\approx-3.1$ k$\Omega$, which is impossible. A stepwise integration with the front stopped at the electrodes confirms the idle charge, the displaced line and the final resistance.

Contact also erases the initial state from the later resistance: $R_0$ is absent from equation (\ref{Rend}). The net charge still depends on the initial state, through $q_r$. Moreover, the next positive half-cycle starts from $R_{\rm end}$ and supplies $\varphi_h$, so it ends at
\begin{equation}
R^2=R_{\rm end}^2-\frac{2\Delta R}{Q_D}\,\varphi_h=R_{\rm on}^2 .
\end{equation}
The front just reaches the electrode as the voltage reverses, and no further charge is idle. In this model the motion is therefore periodic from the first reversal on. The argument assumes $\varphi_h<\varphi_{\rm full}$, here $0.0796<0.105$, so that the off state is not reached. With a larger half-cycle flux, and a front that also leaves the left electrode when the current reverses, the motion is still periodic, but the front then stops at both electrodes in every cycle and charge is idle each time.

\section*{(g) Two altered forms of the law}

\textit{First, for $x_0=0$ and $R_{\rm on}\ll R_{\rm off}$, one may be tempted to write $R\approx R_{\rm off}(1-q/Q_D)$. When is this good? Second, the drift is sometimes slowed near the electrodes by a window factor, $dx/dt=4x(1-x)\,i/Q_D$. Is $R$ still a function of charge, and is it still linear?}

\medskip
\textbf{Solution.} For $x_0=0$ we have $R_0=R_{\rm off}$, and the full law can be arranged as
\begin{equation}
R=R_{\rm off}-(R_{\rm off}-R_{\rm on})\frac{q}{Q_D}
=R_{\rm off}\left(1-\frac{q}{Q_D}\right)+R_{\rm on}\frac{q}{Q_D}.
\end{equation}
The short form drops the last term, the resistance of the doped part. This requires $R_{\rm on}q/Q_D\ll R_{\rm off}(1-q/Q_D)$, which fails near $q=Q_D$ however small $R_{\rm on}/R_{\rm off}$ may be. There the short form gives zero resistance instead of $R_{\rm on}$. In the example, 1 V applied for 0.1 s to an undoped film passes 8.17 $\mu$C. The full law gives 4.47 k$\Omega$ and the short form 3.65 k$\Omega$, too low by 18\% of the full value.

With the window, use $i\,dt=dq$ and separate the variables:
\begin{equation}
\frac{dx}{x(1-x)}=\left(\frac1x+\frac1{1-x}\right)dx=\frac{4\,dq}{Q_D}.
\end{equation}
Integration from $x_0$, for $0<x_0<1$, gives
\begin{equation}
\ln\frac{x}{1-x}-\ln\frac{x_0}{1-x_0}=\frac{4q}{Q_D}.
\end{equation}
Taking the exponential and solving for $x$,
\begin{equation}
x=\left[1+\frac{1-x_0}{x_0}\,e^{-4q/Q_D}\right]^{-1}.
\end{equation}
Time has dropped out, so $R=R_{\rm off}-\Delta R\,x$ is still a function of $q$. It is no longer linear, since its slope $-4x(1-x)\Delta R/Q_D$ varies with $x$. The ends are approached as $q\to\pm\infty$ and are not reached at finite charge. After a quarter period at 5 Hz from $x_0=0.2$, the windowed film has passed 2.17 $\mu$C and has 12.9 k$\Omega$; the linear law gives 12.1 k$\Omega$ for the same charge.

The two properties are thus separate. A speed of the form $i$ times a function of $x$ makes the resistance a function of charge; a constant function makes it linear. The numerical output below lists the values used in all parts.

\section*{Calculated quantities}
\begin{verbatim}
Film thickness D: 10 nm
Film area A: 1 um^2
Doped resistivity: 0.1 ohm m
Undoped resistivity: 2 ohm m
Ion mobility mu: 1e-14 m^2/(V s)
Initial front fraction x0: 0.2 (no unit)
Voltage amplitude V0: 1 V
R_on: 1 kohm
R_off: 20 kohm
Initial resistance R0: 16.2 kohm
Crossing charge Q_D: 10 uC
Slope dR/dq: -1.9 kohm/uC
Lower charge limit: -2 uC
Upper charge limit: 8 uC
Flux limit to on state: 0.0688 V s
Flux limit to off state: -0.0362 V s
Flux for full crossing from x=0: 0.105 V s
Lowest safe frequency: 4.6266 Hz
Inside cycle: frequency: 5 Hz
Inside cycle: half-cycle flux: 0.063662 V s
Inside cycle: half-cycle charge: 6.1419 uC
Inside cycle: half-cycle x: 0.81419 (no unit)
Inside cycle: half-cycle R: 4.5304 kohm
Inside cycle: final R: 16.2 kohm
Loop: chosen voltage: 0.5 V
Loop: current, rising voltage: 31.864 uA
Loop: current, falling voltage: 82.501 uA
Largest doped-side field: 9.65e+06 V/m
Largest undoped-side field: 1.93e+08 V/m
Fast cycle: frequency: 50 Hz
Fast cycle: half-cycle R: 15.435 kohm
Waveform test: common flux: 0.04 V s
Waveform test: R, steady drive: 10.509 kohm
Waveform test: R, bipolar drive: 10.509 kohm
Waveform test: common charge: 2.9952 uC
From x=0, 1 V for 0.1 s: charge: 8.1726 uC
From x=0: R, full law: 4.4721 kohm
From x=0: R, shortened law: 3.6549 kohm
Window 4x(1-x): charge at T/4, 5 Hz: 2.1719 uC
Window 4x(1-x): R: 12.905 kohm
Linear law at that charge: R: 12.073 kohm
Boundary cycle: frequency: 4 Hz
Boundary cycle: half-cycle flux: 0.079577 V s
Boundary cycle: charge at reversal: 18.777 uC
Boundary cycle: charge at fixed front: 10.777 uC
Boundary cycle: final net charge: 10.136 uC
Boundary cycle: final R: 17.418 kohm
Original law misused there: R: -3.059 kohm
Assumed donor density: 1e+26 m^-3
Assumed donor charge number: 2 (no unit)
Ionic charge filling the film: 0.32044 pC
Ionic/electronic conductivity: 3.2044e-08 (no unit)
\end{verbatim}
